# Phase-unwrapping limit on strain in gold 111 coherent diffraction: a program that tests the result

```python
"""
Result under test: in Bragg coherent diffraction, phase unwrapping between
neighbouring voxels along the reflection is unique only for
    |eta| < eta_max = d / (2 * voxel),
about 1.2 percent for gold 111 with 10 nm voxels.
Symbols: d = plane spacing, G = 2 pi / d, u = displacement along G,
eta = du/dz in the deformed coordinate, eps = d_strained/d - 1,
phase = -G u, eta = eps / (1 + eps). Lengths in nm, angles in rad.
"""
import numpy as np
from scipy import constants as const
from scipy.stats import norm

lattice = 0.41          # nm, rough value for gold
voxel = 10.0            # nm
d = lattice / np.sqrt(3.0)
G = 2 * np.pi / d
eta_max = d / (2 * voxel)
eps_tension = eta_max / (1 - eta_max)
eps_compression = -eta_max / (1 + eta_max)
assert round(100 * eta_max, 1) == 1.2


def wrap(angle):
    return np.angle(np.exp(1j * angle))


def planes(eps, half_length=300.0):
    """Positions of the atomic planes of a uniformly strained crystal."""
    spacing = d * (1 + eps)
    count = int(half_length / spacing)
    return spacing * np.arange(-count, count + 1)


def phase_steps(density):
    return np.angle(density[1:] * np.conj(density[:-1]))


# --- Reconstruction from a finite diffraction window, summed over planes ---
def reconstruct(eps, points=100):
    index = np.arange(-points // 2, points // 2)
    kappa = 2 * np.pi * index / (points * voxel)
    amplitude = np.exp(-1j * np.outer(G + kappa, planes(eps))).sum(axis=1)
    x = voxel * np.arange(-15, 16)
    return np.exp(1j * np.outer(x, kappa)) @ amplitude / points


window_steps = {}
for eps in (0.008, -0.008):
    measured = phase_steps(reconstruct(eps)).mean()
    expected = -G * voxel * eps / (1 + eps)
    assert abs(measured - expected) < 0.005
    window_steps[eps] = (measured, expected)
amp_inside = np.abs(reconstruct(0.008)).mean() * d / voxel
amp_outside = np.abs(reconstruct(0.015)).mean() * d / voxel
assert abs(amp_inside - 1) < 0.05 and amp_outside < 0.1

# --- Box-averaged voxels: aliasing of a strain beyond the limit ---
eps_large = 0.015
z = planes(eps_large)
box_number = np.floor(z / voxel).astype(int)
box = np.array([np.exp(-1j * G * z[box_number == n]).sum()
                for n in range(-29, 29)])
box_step = phase_steps(box).mean()
eta_large = eps_large / (1 + eps_large)
assert abs(box_step - (2 * np.pi - G * voxel * eta_large)) < 0.005
eta_false = -box_step / (G * voxel)
eps_false = eta_false / (1 - eta_false)
box_amp = np.abs(box).mean() * d * (1 + eps_large) / voxel
half_step = G * voxel * eta_large / 2
box_amp_formula = np.sin(half_step) / half_step
assert abs(box_amp - box_amp_formula) < 0.01


# --- Count the gradients that fit the same wrapped step within a bound ---
def most_candidates(bound):
    eta = np.linspace(-bound, bound, 2001)
    step = wrap(-G * voxel * eta)
    turns = 2 * np.pi * np.arange(-3, 4)
    options = -(step[:, None] + turns) / (G * voxel)
    return int((np.abs(options) <= bound * (1 + 1e-9)).sum(axis=1).max())


count_below = most_candidates(0.99 * eta_max)
count_above = most_candidates(1.01 * eta_max)
assert count_below == 1 and count_above == 2


# --- Unwrap a smooth inhomogeneous displacement profile ---
width = 30.0


def unwrap_profile(peak):
    x = voxel * (np.arange(-20, 20) + 0.5)
    u = peak * width * np.tanh(x / width)
    steps = wrap(np.diff(wrap(-G * u)))
    u_found = u[0] - np.concatenate(([0.0], np.cumsum(steps))) / G
    return np.max(np.diff(u)) / voxel, u_found[-1] - u[-1]


mean_low, error_low = unwrap_profile(0.95 * eta_max)
mean_high, error_high = unwrap_profile(1.05 * eta_max)
assert mean_low < eta_max < mean_high
assert abs(error_low) < 1e-9 and abs(error_high + d) < 1e-9


# --- Voxel axes oblique to the reflection, and lattice rotation ---
def gradient_from_grid(eta, direction):
    """Read eta back from wrapped steps along three cubic voxel axes."""
    origin = np.array([3.0, -7.0, 11.0])
    corners = origin + voxel * np.eye(3)
    phase_0 = -G * eta * (origin @ direction)
    phase_n = -G * eta * (corners @ direction)
    return -(wrap(phase_n - phase_0) / voxel) @ direction / G


diagonal = np.ones(3) / np.sqrt(3)
axis = np.array([0.0, 0.0, 1.0])
for factor, direction, correct in ((0.99, axis, True), (1.01, axis, False),
                                   (1.71, diagonal, True),
                                   (1.75, diagonal, False)):
    found = gradient_from_grid(factor * eta_max, direction)
    assert (abs(found - factor * eta_max) < 1e-9) == correct
eta_diagonal = np.sqrt(3) * eta_max

rotation_max = np.arcsin(eta_max)
for factor, correct in ((0.99, True), (1.01, False)):
    w = factor * rotation_max
    turn = np.array([[np.cos(w), np.sin(w)], [-np.sin(w), np.cos(w)]])
    change = turn @ np.array([0.0, G]) - np.array([0.0, G])
    true_step = change @ np.array([voxel, 0.0])
    assert (abs(wrap(true_step) - true_step) < 1e-9) == correct

# --- Phase noise: usable range for a given error chance per step ---
sigma, chance = 0.1, 1e-3
margin = np.sqrt(2) * sigma * norm.isf(chance)
eta_noise = (np.pi - margin) / (G * voxel)
rng = np.random.default_rng(1)
trials = 2_000_000
noisy = np.pi - margin + sigma * (rng.standard_normal(trials)
                                  - rng.standard_normal(trials))
wrong = np.mean(np.abs(wrap(noisy) - noisy) > 1.0)
# Five standard deviations of the counting error
assert abs(wrong - chance) < 5 * np.sqrt(chance / trials)

# --- Refraction in a flat film, symmetric reflection ---
energy_keV = 9.0
wavelength = const.h * const.c / (energy_keV * 1e3 * const.e) * 1e9
radius_e = const.physical_constants['classical electron radius'][0] * 1e9
electron_density = 4 * 79 / lattice**3
delta = radius_e * wavelength**2 * electron_density / (2 * np.pi)
sin_theta = wavelength / (2 * d)
eta_refraction = delta / sin_theta**2
k = 2 * np.pi / wavelength
k_inside = k * np.sqrt((1 - delta)**2 - (1 - sin_theta**2))
eta_snell = 2 * (k * sin_theta - k_inside) / G
assert abs(eta_snell / eta_refraction - 1) < 0.01

# --- Thermal offset of the reference lattice, rough coefficient ---
expansion, temperature_change = 1.4e-5, 100.0
eps_thermal = expansion * temperature_change

print(f"lattice parameter (rough)         {lattice:.2f} nm")
print(f"voxel size                        {voxel:.1f} nm")
print(f"111 plane spacing d               {d:.4f} nm")
print(f"G = 2 pi/d                        {G:.3f} rad/nm")
print(f"G times voxel                     {G * voxel:.2f} rad")
print(f"half plane spacing d/2            {d / 2:.4f} nm")
print(f"limit eta_max                     {100 * eta_max:.3f} %")
print(f"engineering limit, tension        {100 * eps_tension:.3f} %")
print(f"engineering limit, compression    {100 * eps_compression:.3f} %")
print(f"limit for 5 nm voxels             {100 * d / 10.0:.3f} %")
for eps, (measured, expected) in window_steps.items():
    print(f"window, strain {100 * eps:+.1f} %: step      {measured:.4f} rad")
    print(f"  formula for that step           {expected:.4f} rad")
print(f"window amplitude at +0.8 %        {amp_inside:.3f} (relative)")
print(f"window amplitude at +1.5 %        {amp_outside:.3f} (relative)")
print(f"box voxels, true strain           {100 * eps_large:+.2f} %")
print(f"box voxels, wrapped step          {box_step:.3f} rad")
print(f"box voxels, false strain          {100 * eps_false:+.2f} %")
print(f"box amplitude, plane sum          {box_amp:.3f} (relative)")
print(f"box amplitude, formula            {box_amp_formula:.3f} (relative)")
print(f"candidates, bound 0.99 eta_max    {count_below} (count)")
print(f"candidates, bound 1.01 eta_max    {count_above} (count)")
print(f"profile width parameter           {width:.1f} nm")
print(f"profile A largest voxel mean      {100 * mean_low:.3f} %")
print(f"profile A final error in u        {abs(error_low):.4f} nm")
print(f"profile B largest voxel mean      {100 * mean_high:.3f} %")
print(f"profile B final error in u        {error_high:.4f} nm")
print(f"limit, G on voxel body diagonal   {100 * eta_diagonal:.3f} %")
print(f"lattice rotation limit            {np.degrees(rotation_max):.3f} deg")
print(f"phase noise per voxel             {sigma:.2f} rad")
print(f"error chance per step, chosen     {chance:.1e} (probability)")
print(f"error chance per step, simulated  {wrong:.2e} (probability)")
print(f"phase margin for noise            {margin:.3f} rad")
print(f"usable eta with noise             {100 * eta_noise:.3f} %")
print(f"photon energy                     {energy_keV:.1f} keV")
print(f"wavelength                        {wavelength:.4f} nm")
print(f"refractive decrement delta        {delta:.2e} (no unit)")
print(f"sine of Bragg angle               {sin_theta:.4f} (no unit)")
print(f"apparent eta from refraction      {100 * eta_refraction:.3f} %")
print(f"expansion coefficient (rough)     {expansion:.1e} 1/K")
print(f"temperature change                {temperature_change:.0f} K")
print(f"thermal strain offset             {100 * eps_thermal:.2f} %")
print("all good")
```

Printed output:

```
lattice parameter (rough)         0.41 nm
voxel size                        10.0 nm
111 plane spacing d               0.2367 nm
G = 2 pi/d                        26.543 rad/nm
G times voxel                     265.43 rad
half plane spacing d/2            0.1184 nm
limit eta_max                     1.184 %
engineering limit, tension        1.198 %
engineering limit, compression    -1.170 %
limit for 5 nm voxels             2.367 %
window, strain +0.8 %: step      -2.1067 rad
  formula for that step           -2.1066 rad
window, strain -0.8 %: step      2.1416 rad
  formula for that step           2.1406 rad
window amplitude at +0.8 %        0.993 (relative)
window amplitude at +1.5 %        0.014 (relative)
box voxels, true strain           +1.50 %
box voxels, wrapped step          2.360 rad
box voxels, false strain          -0.88 %
box amplitude, plane sum          0.471 (relative)
box amplitude, formula            0.471 (relative)
candidates, bound 0.99 eta_max    1 (count)
candidates, bound 1.01 eta_max    2 (count)
profile width parameter           30.0 nm
profile A largest voxel mean      1.114 %
profile A final error in u        0.0000 nm
profile B largest voxel mean      1.231 %
profile B final error in u        -0.2367 nm
limit, G on voxel body diagonal   2.050 %
lattice rotation limit            0.678 deg
phase noise per voxel             0.10 rad
error chance per step, chosen     1.0e-03 (probability)
error chance per step, simulated  9.80e-04 (probability)
phase margin for noise            0.437 rad
usable eta with noise             1.019 %
photon energy                     9.0 keV
wavelength                        0.1378 nm
refractive decrement delta        3.90e-05 (no unit)
sine of Bragg angle               0.2910 (no unit)
apparent eta from refraction      0.046 %
expansion coefficient (rough)     1.4e-05 1/K
temperature change                100 K
thermal strain offset             0.14 %
all good
```
